# Thermal and tunnel broadening of charge polarisation in a double dot: a program that tests the result

```python
"""
Thermal charge polarisation of one electron in two tunnel-coupled dots.
Result under test:
    P = (eps/Omega) tanh(Omega/(2 kT)),  Omega = sqrt(eps^2 + 4 t^2)
    W = 1/P'(0) = 2 t coth(t/kT)
    A = integral_0^inf (1-P) d eps = 2 t + 2 kT ln(1+exp(-2t/kT))
and A/W fixes x = t/kT uniquely, so that one curve yields both t and T.
eps: detuning, positive when the right dot is lower; t: tunnel coupling;
P: probability right minus probability left. Energies are in micro-eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

K_B = const.k / const.e * 1e6                       # micro-eV per kelvin
MU_B = const.physical_constants["Bohr magneton"][0] / const.e * 1e6
SIDE2 = np.array([-1.0, 1.0])                       # left, right


def two_level(eps, t):
    eps = np.asarray(eps, dtype=float)
    h = np.zeros(eps.shape + (2, 2))
    h[..., 0, 0], h[..., 1, 1] = eps / 2, -eps / 2
    h[..., 0, 1] = h[..., 1, 0] = t
    return h


def four_level(eps, t, t_cross, gap_left, gap_right):
    """Each dot has a ground and an excited level (valley or orbital)."""
    eps = np.asarray(eps, dtype=float)
    h = np.zeros(eps.shape + (4, 4))
    h[..., 0, 0], h[..., 1, 1] = eps / 2, eps / 2 + gap_left
    h[..., 2, 2], h[..., 3, 3] = -eps / 2, -eps / 2 + gap_right
    for i, j, c in ((0, 2, t), (1, 3, t), (0, 3, t_cross), (1, 2, -t_cross)):
        h[..., i, j] = h[..., j, i] = c
    return h


def gibbs_polarisation(h, side, kT):
    """Polarisation from diagonalisation and Boltzmann weights."""
    energy, vec = np.linalg.eigh(h)
    w = np.exp(-(energy - energy[..., :1]) / kT)
    w /= w.sum(axis=-1, keepdims=True)
    return np.sum(w * np.einsum("...ik,i->...k", vec**2, side), axis=-1)


def gap(eps, t):
    return np.sqrt(eps**2 + 4 * t**2)


def P_formula(eps, t, kT):
    return eps / gap(eps, t) * np.tanh(gap(eps, t) / (2 * kT))


def tunnel_missing(eps, t):
    return 1 - eps / gap(eps, t)


def thermal_missing(eps, t, kT):
    om = gap(eps, t)
    return 2 * eps / om * np.exp(-om / kT) / (1 + np.exp(-om / kT))


def W_formula(t, kT):
    return 2 * t / np.tanh(t / kT)


def A_thermal(t, kT):
    return 2 * kT * np.log1p(np.exp(-2 * t / kT))


def A_formula(t, kT):
    return 2 * t + A_thermal(t, kT)


def log2cosh(x):
    return np.logaddexp(x, -x)


def ratio(x):
    return log2cosh(x) * np.tanh(x) / x


def log_slope(x):
    return 2 * x / np.sinh(2 * x) - 1 + x * np.tanh(x) / log2cosh(x)


def measure(curve):
    """Central width and missing area of any curve, folded about P = 0."""
    centre = brentq(lambda e: float(curve(np.array(e))), -30, 30, xtol=1e-11)

    def folded(e):
        return (curve(centre + e) - curve(centre - e)) / 2
    h = 0.02
    width = h / float(folded(np.array(h)))
    u = np.linspace(0, np.arcsinh(1e6 / 5), 6001)
    e = 5 * np.sinh(u)
    area = simpson((1 - folded(e)) * 5 * np.cosh(u), x=u)
    return width, area


def invert(width, area):
    x = brentq(lambda y: ratio(y) - area / width, 1e-4, 15)
    t = width * np.tanh(x) / 2
    return t, t / x


# ---------------- tests ----------------
grid = np.linspace(-150, 150, 61)
for t, kT in ((10, 13), (2, 13), (30, 5), (8, 40)):
    numeric = gibbs_polarisation(two_level(grid, t), SIDE2, kT)
    assert np.allclose(numeric, P_formula(grid, t, kT), atol=1e-12)
    # ground-state part and thermal part, each from diagonalisation
    pos = grid[grid > 0]
    vec = np.linalg.eigh(two_level(pos, t))[1]
    ground = np.einsum("ni,i->n", vec[:, :, 0]**2, SIDE2)
    full = gibbs_polarisation(two_level(pos, t), SIDE2, kT)
    assert np.allclose(1 - ground, tunnel_missing(pos, t), atol=1e-12)
    assert np.allclose(ground - full, thermal_missing(pos, t, kT), atol=1e-12)
    # width and areas; the tolerance covers the cut tail and finite step
    w_num, a_num = measure(
        lambda e: gibbs_polarisation(two_level(e, t), SIDE2, kT))
    a_cold = quad(lambda e: tunnel_missing(e, t), 0, 50 * t)[0]
    a_cold += quad(lambda e: 4 * t**2 / (gap(e, t) * (gap(e, t) + e)),
                   50 * t, np.inf)[0]
    a_hot = quad(lambda e: thermal_missing(e, t, kT), 0, 60 * kT,
                 limit=200)[0]
    assert abs(w_num / W_formula(t, kT) - 1) < 2e-5
    assert abs(a_num / A_formula(t, kT) - 1) < 1e-4
    assert abs(a_cold / (2 * t) - 1) < 1e-6
    assert abs(a_hot / A_thermal(t, kT) - 1) < 1e-6
    assert max(2 * t, 2 * kT) < w_num * (1 + 2e-5)
    assert w_num < 2 * t + 2 * kT

# spin with equal g factors leaves the curve unchanged
zeeman = 2 * MU_B * 1.0
spin_h = np.array([np.kron(two_level(e, 10), np.eye(2))
                   + np.kron(np.eye(2), np.diag([zeeman, -zeeman]) / 2)
                   for e in grid])
spin_P = gibbs_polarisation(spin_h, np.repeat(SIDE2, 2), 13)
assert np.allclose(spin_P, P_formula(grid, 10, 13), atol=1e-12)

# tails: algebraic for tunnelling, exponential for temperature
tail_q = 1 - gibbs_polarisation(two_level(500.0, 10), SIDE2, 13)
tail_t = 1 - gibbs_polarisation(two_level(130.0, 1e-5), SIDE2, 13)
assert abs(tail_q / (2 * 10**2 / 500**2) - 1) < 3e-3
assert abs(tail_t / (2 * np.exp(-10)) - 1) < 1e-3


# slope: change of eigenstates at frozen populations, and repopulation
def slope_states(e, t, kT):
    return 4 * t**2 / gap(e, t)**3 * np.tanh(gap(e, t) / (2 * kT))


def slope_population(e, t, kT):
    z = np.exp(-gap(e, t) / kT)                     # sech^2 = 4z/(1+z)^2
    return e**2 / gap(e, t)**2 * 4 * z / (1 + z)**2 / (2 * kT)


for e0 in (0.0, 15.0, 40.0):
    t, kT, h = 10.0, 13.0, 1e-3
    lev = np.linalg.eigvalsh(two_level(e0, t))
    frozen = np.exp(-(lev - lev[0]) / kT)
    frozen /= frozen.sum()
    ends, total = [], []
    for e in (e0 - h, e0 + h):
        v = np.linalg.eigh(two_level(e, t))[1]
        ends.append(frozen @ (SIDE2 @ v**2))
        total.append(gibbs_polarisation(two_level(e, t), SIDE2, kT))
    d_states = (ends[1] - ends[0]) / (2 * h)
    d_total = (total[1] - total[0]) / (2 * h)
    assert abs(d_states - slope_states(e0, t, kT)) < 1e-8
    assert abs(d_total - d_states - slope_population(e0, t, kT)) < 1e-8

# uniqueness of the inversion
xs = np.linspace(0.05, 7, 400)
fd = (np.log(ratio(xs * 1.0001)) - np.log(ratio(xs / 1.0001))) \
    / (2 * np.log(1.0001))
assert np.allclose(fd, log_slope(xs), atol=1e-7)
assert np.all(log_slope(xs) > 0)
bound = xs * np.sinh(xs)**2 / (np.sinh(xs) * np.cosh(xs) - xs)
assert np.all(bound > xs / np.tanh(xs))
assert np.all(xs / np.tanh(xs) > log2cosh(xs))
assert abs(ratio(1e-4) - np.log(2)) < 1e-7 and abs(ratio(15) - 1) < 1e-10

# ---------------- worked example ----------------
t, T, lever = 10.0, 0.15, 0.1                       # micro-eV, K, eV/V
kT = K_B * T
x = t / kT
W, A = W_formula(t, kT), A_formula(t, kT)
w_num, a_num = measure(
    lambda e: gibbs_polarisation(two_level(e, t), SIDE2, kT))
t_rec, kT_rec = invert(w_num, a_num)
assert abs(t_rec / t - 1) < 1e-3 and abs(kT_rec / kT - 1) < 1e-3
share = quad(lambda e: slope_states(e, t, kT), 0, np.inf)[0]
rest = quad(lambda e: slope_population(e, t, kT), 0, 60 * kT)[0]
assert abs(share + rest - 1) < 1e-6

print(f"tunnel coupling t = {t:.1f} ueV, temperature T = {T:.2f} K")
print(f"thermal energy kT = {kT:.3f} ueV, x = t/kT = {x:.4f}")
print(f"central width W = {W:.3f} ueV")
print(f"  W at T->0: {2*t:.3f} ueV; W at t->0: {2*kT:.3f} ueV")
print(f"  W on the gate axis at {lever:.1f} eV/V = {W/lever/1e3:.4f} mV")
print(f"missing area A = {A:.3f} ueV")
print(f"  tunnel part = {2*t:.3f} ueV, thermal part = "
      f"{A_thermal(t, kT):.3f} ueV")
print(f"ratio A/W = {A/W:.4f}; limits {np.log(2):.4f} and 1")
print(f"error in x per 1% error in A/W = {1/log_slope(x):.2f} %")
print(f"share of the step from eigenstate change = {100*share:.1f} %")
print(f"numerical curve: W = {w_num:.3f} ueV, A = {a_num:.3f} ueV")
print(f"  recovered t = {t_rec:.3f} ueV, T = {kT_rec/K_B:.4f} K")
print("eps (ueV) | P | tunnel missing | thermal missing")
for e in (10.0, 20.0, 50.0, 100.0, 200.0):
    print(f"  {e:5.0f} | {P_formula(e, t, kT):.5f} | "
          f"{tunnel_missing(e, t):.3e} | {thermal_missing(e, t, kT):.3e}")
print("T (K) | W (ueV) | A (ueV) | A/W, at the same t")
for temp in (0.02, 0.05, 0.15, 0.50, 1.00):
    w, a = W_formula(t, K_B * temp), A_formula(t, K_B * temp)
    print(f"  {temp:.2f} | {w:.3f} | {a:.3f} | {a/w:.4f}")

# ---------------- size of neglected effects ----------------
SIDE4 = np.array([-1.0, -1.0, 1.0, 1.0])
valley = (10.0, 500.0, 600.0)                       # cross coupling, gaps
orbital = (30.0, 2000.0, 2500.0)
noise = 3.0                                         # rms detuning
nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / weights.sum()


def noisy(e):
    shifted = np.asarray(e)[..., None] + np.sqrt(2) * noise * nodes
    return P_formula(shifted, t, kT) @ weights


cases = {
    "valleys": lambda e: gibbs_polarisation(
        four_level(e, t, *valley), SIDE4, kT),
    "orbitals": lambda e: gibbs_polarisation(
        four_level(e, t, *orbital), SIDE4, kT),
    "noise": noisy,
}
print("neglected effects, rough inputs:")
for name, p in (("valley", valley), ("orbital", orbital)):
    print(f"  {name}: cross coupling {p[0]:.0f} ueV, gaps {p[1]:.0f} "
          f"and {p[2]:.0f} ueV")
print(f"  charge noise: rms detuning {noise:.1f} ueV")
print("case | W (ueV) | A (ueV) | inferred t (ueV) | inferred T (K)")
for name, curve in cases.items():
    w, a = measure(curve)
    t_i, kT_i = invert(w, a)
    print(f"  {name} | {w:.3f} | {a:.3f} | {t_i:.3f} | {kT_i/K_B:.4f}")
window = 200.0
lost = quad(lambda e: 1 - P_formula(e, t, kT), window, 1e4, limit=200)[0]
lost += 2 * t**2 / 1e4                              # remaining algebraic tail
print(f"area lost beyond a {window:.0f} ueV window = {lost:.3f} ueV "
      f"({100*lost/A:.1f} % of A)")
delta_g, field = 0.001, 1.0
print(f"g difference {delta_g:.3f} at {field:.0f} T: detuning shift "
      f"+-{delta_g*MU_B*field/2:.4f} ueV")
charge_gap = 1000.0
print(f"other charge states {charge_gap:.0f} ueV away: Boltzmann factor (reservoir tunnelling not included) "
      f"{np.exp(-charge_gap/kT):.1e}")
print("verified")
```

Output:

```
tunnel coupling t = 10.0 ueV, temperature T = 0.15 K
thermal energy kT = 12.926 ueV, x = t/kT = 0.7736
central width W = 30.815 ueV
  W at T->0: 20.000 ueV; W at t->0: 25.852 ueV
  W on the gate axis at 0.1 eV/V = 0.3081 mV
missing area A = 24.988 ueV
  tunnel part = 20.000 ueV, thermal part = 4.988 ueV
ratio A/W = 0.8109; limits 0.6931 and 1
error in x per 1% error in A/W = 4.78 %
share of the step from eigenstate change = 75.5 %
numerical curve: W = 30.815 ueV, A = 24.988 ueV
  recovered t = 10.000 ueV, T = 0.1500 K
eps (ueV) | P | tunnel missing | thermal missing
     10 | 0.31251 | 5.528e-01 | 1.347e-01
     20 | 0.56453 | 2.929e-01 | 1.426e-01
     50 | 0.90011 | 7.152e-02 | 2.836e-02
    100 | 0.97985 | 1.942e-02 | 7.344e-04
    200 | 0.99504 | 4.963e-03 | 3.513e-07
T (K) | W (ueV) | A (ueV) | A/W, at the same t
  0.02 | 20.000 | 20.000 | 1.0000
  0.05 | 20.389 | 20.083 | 0.9850
  0.15 | 30.815 | 24.988 | 0.8109
  0.50 | 87.715 | 62.031 | 0.7072
  1.00 | 173.120 | 120.619 | 0.6967
neglected effects, rough inputs:
  valley: cross coupling 10 ueV, gaps 500 and 600 ueV
  orbital: cross coupling 30 ueV, gaps 2000 and 2500 ueV
  charge noise: rms detuning 3.0 ueV
case | W (ueV) | A (ueV) | inferred t (ueV) | inferred T (K)
  valleys | 30.848 | 25.346 | 10.436 | 0.1472
  orbitals | 30.834 | 25.791 | 10.986 | 0.1429
  noise | 31.134 | 25.133 | 9.952 | 0.1526
area lost beyond a 200 ueV window = 0.998 ueV (4.0 % of A)
g difference 0.001 at 1 T: detuning shift +-0.0289 ueV
other charge states 1000 ueV away: Boltzmann factor (reservoir tunnelling not included) 2.5e-34
verified
```
